**Two electrons on one donor: trial functions and converged binding**

The program computes the binding of a second electron to a fixed donor, in units of the effective Rydberg Ry\* and the effective Bohr radius a\*; `a` and `b` are the inverse radii of the two exponentials. It asserts that in three dimensions a numerical estimate of a lower bound for all equal-orbital products stays above the one-electron threshold, and that the scanned plain two-radius products do too. The symmetrised two-radius function binds by 0.0266 Ry\*, and its closed energy formula is compared with real-space quadrature. A basis containing powers of the electron separation gives 0.0555 Ry\* in three dimensions and 0.4805 Ry\* in two. That basis must also reproduce the known energy of two noninteracting electrons, and in three dimensions it is compared with a Gaussian configuration-interaction calculation. The output also shows that a product of two-exponential orbitals does bind in two dimensions, although the single-exponential product does not. For rough GaAs parameters the converged binding is about 0.32 meV in bulk and 2.8 meV in the ideal plane, while the two-radius function, which underestimates the binding, gives 0.98 meV in a 10 nm well.

## Check in Python

```python
"""Binding of a second electron to a shallow donor (the D-minus centre).
Result under test: in 3D equal-orbital products do not bind; the function
exp(-a r1 - b r2) + exp(-b r1 - a r2) binds by about 0.027 Ry, the converged
value is about 0.0555 Ry, and in ideal 2D it is about 0.48 Ry.
Internal units: length a* (effective Bohr radius), energy 2 Ry*.
a, b: inverse radii; r1, r2: distances from the donor; r12: separation.
Binding = one-electron energy minus two-electron energy.
"""
from functools import lru_cache
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar
from scipy.special import ellipkm1
from pyscf import gto

mp.mp.dps = 40
THRESHOLD = {3: -0.5, 2: -2.0}


def unit_nodes(count):
    y, w = np.polynomial.legendre.leggauss(count)
    return (y + 1) / 2, w / 2


# ---------- trial energies by direct real-space quadrature ----------
def pair_grid(dim):
    y, w = unit_nodes(60)
    far = (2 * y / (1 - y))[:, None]
    ratio = (1 - y**3)[None, :]
    near = far * ratio
    weight = np.outer(2 * w / (1 - y)**2, 3 * y**2 * w)
    weight = weight * far * (far * near)**(dim - 1)
    # angular average of 1/r12
    if dim == 3:
        repulsion = 1 / far + 0 * near
    else:
        repulsion = 2 / np.pi * ellipkm1(y**3 * (2 - y**3))[None, :] / far
    return far + 0 * near, near, weight, repulsion


GRID = {dim: pair_grid(dim) for dim in (2, 3)}


def trial_energy(dim, terms):
    """Energy of sum c exp(-a r1 - b r2), terms = [(c, a, b), ...]."""
    far, near, weight, repulsion = GRID[dim]
    top = bottom = 0.0
    for r1, r2 in ((far, near), (near, far)):
        psi = slope1 = slope2 = 0.0
        for c, a, b in terms:
            part = c * np.exp(-a * r1 - b * r2)
            psi = psi + part
            slope1 = slope1 - a * part
            slope2 = slope2 - b * part
        potential = repulsion - 1 / r1 - 1 / r2
        top += np.sum(weight * (0.5 * (slope1**2 + slope2**2)
                                + potential * psi**2))
        bottom += np.sum(weight * psi**2)
    return top / bottom


def search(function, start):
    def guarded(p):
        return function(p) if min(p[0], p[1]) > 0.05 else 10.0
    return minimize(guarded, start, method="Nelder-Mead",
                    options=dict(xatol=1e-6, fatol=1e-11, maxiter=900))


def product_terms(p):
    a, b, c = p
    return [(1, a, a), (c, a, b), (c, b, a), (c * c, b, b)]


# ---------- closed forms in three dimensions ----------
def direct_repulsion(a, b):
    return a * b * (a * a + 3 * a * b + b * b) / (a + b)**3


def plain_energy(a, b):
    return a * a / 2 - a + b * b / 2 - b + direct_repulsion(a, b)


def two_radius_3d(a, b):
    overlap2 = 64 * (a * b)**3 / (a + b)**6
    cross = overlap2 * (a * b - a - b)
    exchange = overlap2 * 5 * (a + b) / 16
    return (plain_energy(a, b) + cross + exchange) / (1 + overlap2)


single = {dim: minimize_scalar(lambda c: trial_energy(dim, [(1, c, c)]),
                               bounds=(0.3, 3), method="bounded",
                               options=dict(xatol=1e-8)) for dim in (2, 3)}
assert abs(single[3].fun + (11 / 16)**2) < 1e-7
assert abs(single[2].fun + (2 - 3 * np.pi / 16)**2) < 1e-6
assert all(single[d].fun > THRESHOLD[d] for d in (2, 3))

flexible = {3: search(lambda p: trial_energy(3, product_terms(p)),
                      [1.0, 0.5, 0.6]),
            2: search(lambda p: trial_energy(2, product_terms(p)),
                      [2.2, 1.1, 0.5])}

# Lower bound for every equal-orbital product in 3D, from a chosen density, up to grid error
step = 0.01
r = step * np.arange(1, 5001)
pa, pb, pc = flexible[3].x
shell = r**2 * (np.exp(-pa * r) + pc * np.exp(-pb * r))**2
shell /= shell.sum() * step
inside = (np.cumsum(shell) - shell / 2) * step
tail = shell / r
outside = (np.cumsum(tail[::-1])[::-1] - tail / 2) * step
field = inside / r + outside
self_repulsion = np.sum(shell * field) * step
lowest = eigh_tridiagonal(1 / step**2 - 1 / r + field,
                          np.full(r.size - 1, -0.5 / step**2),
                          select="i", select_range=(0, 0))[0][0]
product_floor = 2 * lowest - self_repulsion
assert -0.5 < product_floor < flexible[3].fun + 1e-4
assert flexible[3].fun - product_floor < 0.003

# Different radii without symmetrisation: no binding
plain_scan = []
for a in np.linspace(0.6, 1.2, 7):
    for b in np.linspace(0.1, 0.6, 6):
        value = trial_energy(3, [(1, a, b)])
        assert abs(value - plain_energy(a, b)) < 1e-6
        plain_scan.append(value)
assert min(plain_scan) > -0.5
aa, ss = np.meshgrid(np.linspace(0.02, 3, 400), np.linspace(0.02, 1, 200))
assert plain_energy(aa, aa * ss).min() > -0.5

chandra3 = search(lambda p: two_radius_3d(*p), [1.0, 0.3])
a3, b3 = chandra3.x
check3 = trial_energy(3, [(1, a3, b3), (1, b3, a3)])
assert abs(check3 - chandra3.fun) < 1e-7
bind_chandra3 = 2 * (-0.5 - chandra3.fun)
assert abs(bind_chandra3 - 0.027) < 0.0006

# ---------- two dimensions and wells of finite width, in Fourier space ------
t, wt = unit_nodes(80)
q, wq = 3 * t / (1 - t), 3 * wt / (1 - t)**2


def form_factors(width):
    """Donor-electron and electron-electron factors, lowest hard-wall state."""
    y, w = unit_nodes(40)
    donor = (2 * w * np.cos(np.pi * y / 2)**2
             * np.exp(-np.outer(q * width, y / 2))).sum(axis=1)
    upper, fraction = y[:, None], y[None, :]
    density = (4 * np.sin(np.pi * upper)**2
               * np.sin(np.pi * upper * fraction)**2)
    weight = (2 * np.outer(w, w) * upper * density).ravel()
    distance = (upper * (1 - fraction)).ravel()
    pair = np.exp(-np.outer(q * width, distance)) @ weight
    return donor, pair


def cloud(c):
    return (1 + (q / c)**2)**-1.5


def two_radius_2d(a, b, factors):
    donor, pair = factors
    overlap2 = (4 * a * b / (a + b)**2)**2

    def one_body(x, y):
        return x * y / 2 - np.sum(wq * donor * cloud(x + y))
    direct = np.sum(wq * pair * cloud(2 * a) * cloud(2 * b))
    exchange = overlap2 * np.sum(wq * pair * cloud(a + b)**2)
    return (one_body(a, a) + one_body(b, b) + 2 * overlap2 * one_body(a, b)
            + direct + exchange) / (1 + overlap2)


def well_result(width):
    factors = form_factors(width)
    e = np.array([0.6, 1.2, 2.0, 3.5, 6.0])
    overlap = 4 * np.outer(e, e) / np.add.outer(e, e)**2
    attraction = np.array([[np.sum(wq * factors[0] * cloud(x + y))
                            for y in e] for x in e])
    one = eigh(overlap * (np.outer(e, e) / 2 - attraction), overlap,
               eigvals_only=True)[0]
    two = search(lambda p: two_radius_2d(*p, factors), [2.2, 1.0])
    return one, two


assert max(abs(f - 1).max() for f in form_factors(0.0)) < 1e-10
one2, chandra2 = well_result(0.0)
a2, b2 = chandra2.x
assert abs(one2 + 2) < 1e-7
check2 = trial_energy(2, [(1, a2, b2), (1, b2, a2)])
assert abs(check2 - chandra2.fun) < 1e-5
bind_chandra2 = 2 * (-2 - chandra2.fun)
assert bind_chandra2 > 0


# ---------- converged energies with powers of r12 ----------
# s = r1 + r2, t = r1 - r2, u = r12; basis s^i t^m u^k exp(-kappa s), m even
@lru_cache(maxsize=None)
def moment(dim, i, m, k):
    p = mp.mpf(dim - 3) / 2
    n = i + m + k + 2 + 4 * p
    angular = (mp.beta(mp.mpf(m + 1) / 2, p + 1)
               * mp.beta((k + m + 2 + 2 * p) / 2, p + 1) / 2)
    return angular * mp.gamma(n + 1) / mp.mpf(2)**(n + 1)


ORDER = 6
BASIS = sorted([(i, 2 * j, k) for i in range(ORDER + 1)
                for j in range(ORDER // 2 + 1) for k in range(ORDER + 1)
                if i + 2 * j + k <= ORDER], key=lambda f: (sum(f), f))


def correlated_matrices(dim):
    """Kinetic, attraction, repulsion matrices in an orthonormal basis."""
    size = len(BASIS)
    S, T, A, R = (np.empty((size, size), dtype=object) for _ in range(4))

    def mom(i, m, k):
        return moment(dim, i, m, k)

    for x, (i, m, k) in enumerate(BASIS):
        for y, (i2, m2, k2) in enumerate(BASIS[:x + 1]):
            I, M, K = i + i2, m + m2, k + k2
            kinetic = mp.mpf(0)
            for c, e, f, g in ((i * i2, I - 2, M, K), (-I, I - 1, M, K),
                               (1, I, M, K), (m * m2, I, M - 2, K),
                               (k * k2, I, M, K - 2)):
                if c:
                    kinetic += c * (mom(e + 2, f, g + 1) - mom(e, f + 2, g + 1))
            for c, e in ((k * i2 + k2 * i, I - 1), (-K, I)):
                if c:
                    kinetic += c * (mom(e + 1, M, K + 1)
                                    - mom(e + 1, M + 2, K - 1))
            c = k * m2 + k2 * m
            if c:
                kinetic += c * (mom(I + 2, M, K - 1) - mom(I, M, K + 1))
            S[x, y] = S[y, x] = mom(I + 2, M, K + 1) - mom(I, M + 2, K + 1)
            T[x, y] = T[y, x] = kinetic
            A[x, y] = A[y, x] = -4 * mom(I + 1, M, K + 1)
            R[x, y] = R[y, x] = mom(I + 2, M, K) - mom(I, M + 2, K)
    # orthogonalise in high precision, then diagonalise in double precision
    for n in range(size - 1):
        f = S[n + 1:, n] / S[n, n]
        S[n + 1:, n:] = S[n + 1:, n:] - f[:, None] * S[n, n:][None, :]
        for X in (T, A, R):
            X[n + 1:] = X[n + 1:] - f[:, None] * X[n][None, :]
            X[:, n + 1:] = X[:, n + 1:] - X[:, n][:, None] * f[None, :]
    scale = np.array([1 / mp.sqrt(S[n, n]) for n in range(size)], dtype=object)
    return [(X * scale[:, None] * scale[None, :]).astype(float)
            for X in (T, A, R)]


converged = {}
for dim, limits in ((3, (0.4, 1.3)), (2, (0.8, 3.0))):
    T, A, R = correlated_matrices(dim)
    free_kappa = {3: 1.0, 2: 2.0}[dim]
    free = np.linalg.eigvalsh(free_kappa**2 * T + free_kappa * A)[0]
    assert abs(free - 2 * THRESHOLD[dim]) < 1e-8
    energies = []
    for order in (4, 5, 6):
        n = sum(sum(f) <= order for f in BASIS)
        best = minimize_scalar(
            lambda z: np.linalg.eigvalsh(z * z * T[:n, :n]
                                         + z * (A + R)[:n, :n])[0],
            bounds=limits, method="bounded")
        energies.append(best.fun)
    converged[dim] = energies
    assert energies[0] >= energies[1] - 1e-8 >= energies[2] - 2e-8
    assert energies[1] - energies[2] < 3e-4
bind3 = 2 * (-0.5 - converged[3][-1])
bind2 = 2 * (-2.0 - converged[2][-1])
assert abs(bind3 - 0.0555) < 3e-4 and abs(bind2 - 0.48) < 0.005
assert converged[3][-1] < chandra3.fun and converged[2][-1] < chandra2.fun


# ---------- independent configuration interaction in Gaussians ----------
def gaussian_ci(shells):
    mol = gto.M(atom="H 0 0 0", charge=-1, spin=0, verbose=0,
                basis={"H": [[l, [float(z), 1.0]] for l, z in shells]})
    s, v = np.linalg.eigh(mol.intor("int1e_ovlp"))
    X = v / np.sqrt(s)
    h = X.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ X
    n = len(h)
    eri = mol.intor("int2e").reshape(n, n, n, n)
    for _ in range(4):
        eri = np.tensordot(eri, X, axes=(0, 0))
    unit = np.eye(n)
    full = (np.einsum("pr,qs->pqrs", h, unit)
            + np.einsum("pr,qs->pqrs", unit, h) + eri.transpose(0, 2, 1, 3))
    p, w = np.triu_indices(n)
    rows = full[p, w]
    norm = np.where(p == w, 0.5, np.sqrt(0.5))
    singlet = 2 * np.outer(norm, norm) * (rows[:, p, w] + rows[:, w, p])
    return eigh(singlet, eigvals_only=True, subset_by_index=[0, 0])[0]


s_shells = [(0, 0.01 * 2.5**n) for n in range(11)]
pd_shells = ([(1, 0.02 * 2.8**n) for n in range(6)]
             + [(2, 0.06 * 3.2**n) for n in range(3)])
ci_s = gaussian_ci(s_shells)
ci_spd = gaussian_ci(s_shells + pd_shells)
assert converged[3][-1] < ci_spd < ci_s < chandra3.fun
assert ci_spd - converged[3][-1] < 0.002

# ---------- rough GaAs example ----------
mass_ratio, permittivity = 0.067, 12.5
well_nm, barrier_ev, gap_ev = 10.0, 0.25, 1.5
donors_cm3, bath_k = 1e14, 4.2
mass = mass_ratio * const.m_e
radius = (4 * np.pi * const.epsilon_0 * permittivity * const.hbar**2
          / (mass * const.e**2))
ry_mev = const.hbar**2 / (2 * mass * radius**2) / const.e * 1e3
radius_nm = radius * 1e9
kelvin_per_mev = const.e * 1e-3 / const.k
one_w, two_w = well_result(well_nm / radius_nm)
bind_well = 2 * (one_w - two_w.fun)
depth_nm = const.hbar / np.sqrt(2 * mass * barrier_ev * const.e) * 1e9
wide_nm = well_nm + 2 * depth_nm
one_e, two_e = well_result(wide_nm / radius_nm)
bind_wide = 2 * (one_e - two_e.fun)
assert 0 < bind_wide < bind_well < bind_chandra2
ground_mev = ((const.hbar * np.pi / (well_nm * 1e-9))**2
              / (2 * mass) / const.e * 1e3)
outer_nm = 1.5 / b3 * radius_nm
field_vcm = bind3 * ry_mev * 1e-3 / (outer_nm * 1e-7)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("3D single-exponential product, exponent", single[3].x, "1/a*")
show("3D single-exponential product, energy", 2 * single[3].fun, "Ry*")
show("3D two-exponential-orbital product, energy", 2 * flexible[3].fun, "Ry*")
show("3D floor for all equal-orbital products, grid estimate", 2 * product_floor, "Ry*")
show("3D plain two-radius product, lowest in scan", 2 * min(plain_scan), "Ry*")
show("3D symmetrised function, a", a3, "1/a*")
show("3D symmetrised function, b", b3, "1/a*")
show("3D symmetrised function, energy", 2 * chandra3.fun, "Ry*", 5)
show("3D symmetrised function, binding", bind_chandra3, "Ry*")
show("3D Gaussian CI, s only, binding", 2 * (-0.5 - ci_s), "Ry*")
show("3D Gaussian CI, s+p+d, binding", 2 * (-0.5 - ci_spd), "Ry*")
for order, value in zip((4, 5, 6), converged[3]):
    show(f"3D correlated basis order {order}, energy", 2 * value, "Ry*", 5)
show("3D converged binding", bind3, "Ry*")
show("2D single-exponential product, exponent", single[2].x, "1/a*")
show("2D single-exponential product, energy", 2 * single[2].fun, "Ry*")
show("2D two-exponential-orbital product, energy", 2 * flexible[2].fun, "Ry*")
show("2D symmetrised function, a", a2, "1/a*")
show("2D symmetrised function, b", b2, "1/a*")
show("2D symmetrised function, binding", bind_chandra2, "Ry*")
for order, value in zip((4, 5, 6), converged[2]):
    show(f"2D correlated basis order {order}, energy", 2 * value, "Ry*", 5)
show("2D converged binding", bind2, "Ry*")
show("2D/3D ratio of converged bindings", bind2 / bind3, "(no unit)", 2)
show("GaAs rough mass ratio", mass_ratio, "(no unit)", 3)
show("GaAs rough relative permittivity", permittivity, "(no unit)", 1)
show("Effective Bohr radius a*", radius_nm, "nm", 2)
show("Effective Rydberg Ry*", ry_mev, "meV", 3)
show("Bulk converged binding", bind3 * ry_mev, "meV", 3)
show("Bulk binding / k_B", bind3 * ry_mev * kelvin_per_mev, "K", 2)
show("Ideal 2D converged binding", bind2 * ry_mev, "meV", 2)
show("Ideal 2D binding / k_B", bind2 * ry_mev * kelvin_per_mev, "K", 1)
show("Well width", well_nm, "nm", 1)
show("Well one-electron Coulomb energy", 2 * one_w, "Ry*", 3)
show("Well two-radius binding", bind_well, "Ry*", 3)
show("Well two-radius binding", bind_well * ry_mev, "meV", 2)
show("Rough barrier height", barrier_ev, "eV", 2)
show("Barrier penetration depth, each side", depth_nm, "nm", 2)
show("Two-radius binding at widened well", bind_wide * ry_mev, "meV", 2)
show("Hard-wall subband spacing", 3 * ground_mev, "meV", 0)
show("Rough band gap", gap_ev, "eV", 1)
show("Nonparabolic mass rise from hard-wall level (overestimate), 2E/gap", 200 * ground_mev / gap_ev / 1e3, "%", 1)
show("Bath temperature", bath_k, "K", 1)
show("Thermal energy at bath temperature", bath_k / kelvin_per_mev, "meV", 3)
show("Bulk two-radius function, outer-orbital mean radius 3/(2b)", outer_nm, "nm", 1)
print(f"Chosen donor density: {donors_cm3:.1e} cm^-3")
show("Donor spacing if on a cubic lattice", donors_cm3**(-1 / 3) * 1e7, "nm", 0)
show("Bulk field scale, binding/(e outer radius)", field_vcm, "V/cm", 0)
print("finished without a failed check")
```

Running it gives:

```
3D single-exponential product, exponent: 0.6875 1/a*
3D single-exponential product, energy: -0.9453 Ry*
3D two-exponential-orbital product, energy: -0.9756 Ry*
3D floor for all equal-orbital products, grid estimate: -0.9758 Ry*
3D plain two-radius product, lowest in scan: -0.9932 Ry*
3D symmetrised function, a: 1.0392 1/a*
3D symmetrised function, b: 0.2832 1/a*
3D symmetrised function, energy: -1.02661 Ry*
3D symmetrised function, binding: 0.0266 Ry*
3D Gaussian CI, s only, binding: 0.0288 Ry*
3D Gaussian CI, s+p+d, binding: 0.0547 Ry*
3D correlated basis order 4, energy: -1.05534 Ry*
3D correlated basis order 5, energy: -1.05541 Ry*
3D correlated basis order 6, energy: -1.05549 Ry*
3D converged binding: 0.0555 Ry*
2D single-exponential product, exponent: 1.4110 1/a*
2D single-exponential product, energy: -3.9816 Ry*
2D two-exponential-orbital product, energy: -4.1223 Ry*
2D symmetrised function, a: 2.1810 1/a*
2D symmetrised function, b: 0.5782 1/a*
2D symmetrised function, binding: 0.3072 Ry*
2D correlated basis order 4, energy: -4.48010 Ry*
2D correlated basis order 5, energy: -4.48038 Ry*
2D correlated basis order 6, energy: -4.48050 Ry*
2D converged binding: 0.4805 Ry*
2D/3D ratio of converged bindings: 8.66 (no unit)
GaAs rough mass ratio: 0.067 (no unit)
GaAs rough relative permittivity: 12.5 (no unit)
Effective Bohr radius a*: 9.87 nm
Effective Rydberg Ry*: 5.834 meV
Bulk converged binding: 0.324 meV
Bulk binding / k_B: 3.76 K
Ideal 2D converged binding: 2.80 meV
Ideal 2D binding / k_B: 32.5 K
Well width: 10.0 nm
Well one-electron Coulomb energy: -2.340 Ry*
Well two-radius binding: 0.167 Ry*
Well two-radius binding: 0.98 meV
Rough barrier height: 0.25 eV
Barrier penetration depth, each side: 1.51 nm
Two-radius binding at widened well: 0.90 meV
Hard-wall subband spacing: 168 meV
Rough band gap: 1.5 eV
Nonparabolic mass rise from hard-wall level (overestimate), 2E/gap: 7.5 %
Bath temperature: 4.2 K
Thermal energy at bath temperature: 0.362 meV
Bulk two-radius function, outer-orbital mean radius 3/(2b): 52.3 nm
Chosen donor density: 1.0e+14 cm^-3
Donor spacing if on a cubic lattice: 215 nm
Bulk field scale, binding/(e outer radius): 62 V/cm
finished without a failed check
```
